# Quality factor and weighted mobility in the single parabolic band model

## 1. Premises and conventions

- One isotropic parabolic valence band with two spin states carries all the charge. Holes have charge $+e$, with $e>0$, and effective mass $m^*$.
- The hole energy $\varepsilon\ge 0$ is counted from the valence band edge downward in electron energy, so that $\varepsilon=m^*v^2/2$.
- $\zeta=E_V-E_F$ is the hole chemical potential counted from the band edge, and $\eta=\zeta/kT$ is its reduced value. The equilibrium occupation by holes is $f_0=1/(1+e^{(\varepsilon-\zeta)/kT})$.
- Holes scatter elastically. The transition rate between two states of equal energy depends neither on the angle between them nor on the energy, and scattering conserves spin.
- The composition is uniform, the state is steady, there is no magnetic field, and the response is linear in the field and in the temperature gradient.
- The lattice conducts heat in parallel with the holes, with conductivity $\kappa_L$. At fixed $T$, doping changes $\eta$ but leaves $m^*$, the scattering strength and $\kappa_L$ unchanged.

The Fermi integrals are used without a gamma-function prefactor:

$$F_j(\eta)=\int_0^\infty\frac{x^j\,dx}{1+e^{x-\eta}},\qquad F_0(\eta)=\ln(1+e^{\eta}).$$

The figure of merit is defined by

$$zT=\frac{S^2\sigma T}{\kappa_e+\kappa_L},$$

where $\sigma$ is the electrical conductivity, $S$ the Seebeck coefficient and $\kappa_e$ the thermal conductivity of the holes at zero electric current.

## 2. The relaxation time

Write $f=f_0+f_1$, with $f_1$ linear in the driving forces. Let $W_{kk'}=W_{k'k}$ be the elastic transition rate. The collision term is

$$\sum_{k'}W_{kk'}\left[f(k')(1-f(k))-f(k)(1-f(k'))\right]=\sum_{k'}W_{kk'}\left[f(k')-f(k)\right].$$

The products of two occupations cancel. The equilibrium parts also cancel, because $f_0$ has the same value at equal energies.

Try a solution $f_1=\mathbf v\cdot\mathbf A(\varepsilon)$. It is odd in $\mathbf k$, while $W_{kk'}$ is constant on the energy shell, so the sum over $f_1(k')$ vanishes. What remains is $-f_1/\tau$ with

$$\frac1\tau=\sum_{k'}W_{kk'}\propto g(\varepsilon),$$

where $g$ is the density of states per volume.

To find $g$, count the states below $\varepsilon$. The momentum sphere has radius $\sqrt{2m^*\varepsilon}$, and each spin state has one orbital state per phase-space volume $h^3$:

$$n(\varepsilon)=\frac{2}{h^3}\,\frac{4\pi}{3}(2m^*\varepsilon)^{3/2},\qquad g(\varepsilon)=\frac{dn}{d\varepsilon}=\frac{4\pi(2m^*)^{3/2}}{h^3}\,\varepsilon^{1/2}.$$

Since $1/\tau\propto\varepsilon^{1/2}$,

$$\tau(\varepsilon)=\tau_0\left(\frac{\varepsilon}{kT}\right)^{-1/2}.\tag{1}$$

Here $\tau_0$ is the relaxation time at $\varepsilon=kT$. It may depend on $T$.

## 3. Linear Boltzmann equation

With electric field $\boldsymbol{\mathcal E}$, the steady equation to first order is

$$\mathbf v\cdot\nabla_r f_0+\frac{e\boldsymbol{\mathcal E}}{\hbar}\cdot\nabla_k f_0=-\frac{f_1}{\tau}.$$

$f_0$ depends on position through $\zeta$ and $T$, and on $\mathbf k$ through $\varepsilon$, with $\nabla_k\varepsilon=\hbar\mathbf v$. Therefore

$$\nabla_r f_0=\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\left[\nabla\zeta+\frac{\varepsilon-\zeta}{T}\nabla T\right],\qquad \frac1\hbar\nabla_k f_0=\mathbf v\,\frac{\partial f_0}{\partial\varepsilon}.$$

Define the electrochemical field $\boldsymbol{\mathcal F}=\boldsymbol{\mathcal E}-\nabla\zeta/e$. Solving for $f_1$ gives

$$f_1=\tau\left(-\frac{\partial f_0}{\partial\varepsilon}\right)\mathbf v\cdot\left[e\boldsymbol{\mathcal F}-\frac{\varepsilon-\zeta}{T}\nabla T\right].$$

This has the form $\mathbf v\cdot\mathbf A(\varepsilon)$ assumed in Section 2, so the solution is consistent.

Each hole carries charge $e$ and heat $\varepsilon-\zeta$. On the energy shell the average of $v_iv_j$ is $\delta_{ij}v^2/3$, with $v^2/3=2\varepsilon/3m^*$. Define the transport function

$$\sigma_E(\varepsilon)=e^2g(\varepsilon)\,\frac{v^2}{3}\,\tau(\varepsilon)\tag{2}$$

and its moments

$$K_n=\int_0^\infty\sigma_E(\varepsilon)\left(\frac{\varepsilon-\zeta}{kT}\right)^n\left(-\frac{\partial f_0}{\partial\varepsilon}\right)d\varepsilon.$$

The electric current density $\mathbf J$ and the heat current density $\mathbf q$ follow by summing $e\mathbf v f_1$ and $(\varepsilon-\zeta)\mathbf v f_1$ over the states:

$$\mathbf J=K_0\boldsymbol{\mathcal F}-\frac ke K_1\nabla T,\qquad \mathbf q=\frac{kT}{e}K_1\boldsymbol{\mathcal F}-\left(\frac ke\right)^2T\,K_2\nabla T.$$

Read off the coefficients:

- At $\nabla T=0$, $\mathbf J=\sigma\boldsymbol{\mathcal F}$, hence $\sigma=K_0$.
- At $\mathbf J=0$, $\boldsymbol{\mathcal F}=S\nabla T$ defines $S$, hence $S=(k/e)K_1/K_0$. With this convention $S$ has the sign of $K_1$.
- At $\mathbf J=0$, $\mathbf q=-\kappa_e\nabla T$. Inserting $\boldsymbol{\mathcal F}=(k/e)(K_1/K_0)\nabla T$ gives

$$\kappa_e=\left(\frac ke\right)^2T\left(K_2-\frac{K_1^2}{K_0}\right).$$

## 4. Transport function and weighted mobility

Insert $g$, $v^2/3$ and (1) into (2):

$$\sigma_E=e^2\,\frac{4\pi(2m^*)^{3/2}\varepsilon^{1/2}}{h^3}\,\frac{2\varepsilon}{3m^*}\,\tau_0\left(\frac{kT}{\varepsilon}\right)^{1/2}.$$

The powers of energy combine to $\varepsilon\,(kT)^{1/2}=(kT)^{3/2}(\varepsilon/kT)$. Define the mobility parameter $\mu_0=e\tau_0/m^*$. Then

$$\sigma_E(\varepsilon)=\sigma_{E0}\,\frac{\varepsilon}{kT},\qquad \sigma_{E0}=\frac{8\pi e\,(2m^*kT)^{3/2}}{3h^3}\,\mu_0.$$

Mass and mobility enter through the product $m^{*3/2}\mu_0$. Take the free-electron mass $m_e$ as reference and define the weighted mobility:

$$\boxed{\sigma_{E0}=\frac{8\pi e\,(2m_ekT)^{3/2}}{3h^3}\,\mu_w,\qquad \mu_w=\mu_0\left(\frac{m^*}{m_e}\right)^{3/2}}\tag{3}$$

**Relation to the drift mobility.** The hole concentration is

$$p=\int_0^\infty g f_0\,d\varepsilon=\frac{4\pi(2m^*kT)^{3/2}}{h^3}F_{1/2}(\eta).\tag{4}$$

With $\sigma=\sigma_{E0}F_0$, shown in Section 5, the drift mobility is

$$\mu=\frac{\sigma}{ep}=\frac{2F_0(\eta)}{3F_{1/2}(\eta)}\,\mu_0.\tag{5}$$

For $\eta\to-\infty$, $F_0\to e^\eta$ and $F_{1/2}\to(\sqrt\pi/2)e^\eta$, so $\mu\to 4\mu_0/(3\sqrt\pi)$. Thus $\mu_0$ is the mobility for the relaxation time at $\varepsilon=kT$, and it differs from the drift mobility of the nondegenerate band by this factor.

## 5. Reduced coefficients

Set $x=\varepsilon/kT$ and $f=1/(1+e^{x-\eta})$. For $r\ge1$, integration by parts gives

$$\int_0^\infty x^r\left(-\frac{df}{dx}\right)dx=\left[-x^rf\right]_0^\infty+r\int_0^\infty x^{r-1}f\,dx=rF_{r-1}(\eta).\tag{6}$$

The boundary term vanishes at $x=0$ because $r\ge1$, and at infinity because $f$ decays exponentially.

**Conductivity.** Equation (6) with $r=1$ gives

$$\sigma=K_0=\sigma_{E0}F_0.$$

For the other coefficients define the average

$$\langle A\rangle=\frac1{F_0}\int_0^\infty A(x)\,x\left(-\frac{df}{dx}\right)dx.$$

Its weight is positive for $x>0$ and has unit total. Equation (6) with $r=2$ and $r=3$ gives $\langle x\rangle=2F_1/F_0$ and $\langle x^2\rangle=3F_2/F_0$.

**Seebeck coefficient.** With $S=(k/e)\,s$,

$$s=\langle x-\eta\rangle=\frac{2F_1}{F_0}-\eta.\tag{7}$$

**Electronic heat conduction.** With $\kappa_e=(k/e)^2\,l\,\sigma T$,

$$l=\langle(x-\eta)^2\rangle-\langle x-\eta\rangle^2=\langle x^2\rangle-\langle x\rangle^2=\frac{3F_2}{F_0}-\left(\frac{2F_1}{F_0}\right)^2.\tag{8}$$

The shift by $\eta$ drops out because $l$ is a variance. The weight is spread over a continuous range of $x$, so $l>0$.

## 6. Figure of merit and quality factor

Insert the reduced coefficients into the definition of $zT$:

$$zT=\frac{(k/e)^2s^2\sigma_{E0}F_0T}{(k/e)^2\,l\,\sigma_{E0}F_0T+\kappa_L}.$$

Divide numerator and denominator by $(k/e)^2\sigma_{E0}F_0T$:

$$\boxed{zT=\frac{s^2(\eta)}{l(\eta)+\dfrac{1}{B\,F_0(\eta)}},\qquad B=\left(\frac ke\right)^2\frac{\sigma_{E0}T}{\kappa_L}}\tag{9}$$

$B$ is the dimensionless quality factor. With (3),

$$B=\left(\frac ke\right)^2\frac{8\pi e(2m_ek)^{3/2}}{3h^3}\;\frac{\mu_w\,T^{5/2}}{\kappa_L}.$$

The functions $s$, $l$ and $F_0$ contain no material parameter. Mass, scattering strength, lattice conductivity and temperature therefore enter (9) through $B$, and doping enters through $\eta$. By (4), $p$ increases continuously with $\eta$ from zero without bound, so every $\eta$ belongs to one hole concentration of the model.

## 7. The optimum exists and depends on $B$ alone

**Derivatives.** $f$ depends on $x-\eta$, so $\partial f/\partial\eta=-df/dx$. Equation (6) then gives $F_j'=jF_{j-1}$ for $j\ge1$, where a prime on $F_j$, $s$, $l$ or $N$ means $d/d\eta$. Directly, $F_0'=1/(1+e^{-\eta})$.

**Upper bound on $zT$.** Let $N=sF_0=2F_1-\eta F_0$. Since $l>0$, (9) gives

$$zT<B\,s^2F_0=\frac{B\,N^2}{F_0}.\tag{10}$$

**$N$ is positive.** Its derivative is

$$N'=2F_0-F_0-\eta F_0'=F_0-\eta F_0'.$$

For $\eta\le0$ this is positive because $F_0>0$ and $F_0'>0$. For $\eta>0$ it is positive because $F_0>\eta$ and $F_0'<1$. From $f<e^{\eta-x}$ follows $F_j<j!\,e^\eta$ for $j=0,1$, so $N\to0$ for $\eta\to-\infty$. $N$ rises from zero, hence $N>0$ and $s>0$ at every $\eta$.

**$N$ is bounded.** From $\ln(1+e^\eta)=\eta+\ln(1+e^{-\eta})$,

$$\frac{d}{d\eta}\left[F_1(\eta)+F_1(-\eta)\right]=F_0(\eta)-F_0(-\eta)=\eta.$$

At $\eta=0$, expanding $1/(1+e^x)$ in powers of $e^{-x}$ and integrating term by term gives

$$F_1(0)=\sum_{n\ge1}\frac{(-1)^{n+1}}{n^2}=\frac{\pi^2}{12}.$$

Integration from zero then yields

$$F_1(\eta)+F_1(-\eta)=\frac{\eta^2}{2}+\frac{\pi^2}{6}.\tag{11}$$

Insert (11) and $F_0(\eta)=\eta+F_0(-\eta)$ into $N$:

$$N=\frac{\pi^2}{3}-2F_1(-\eta)-\eta F_0(-\eta).$$

The last two terms vanish for $\eta\to\infty$. Since $N$ increases, $N<\pi^2/3$ at every $\eta$.

**Both tails vanish.** For $\eta>0$, use $F_0>\eta$ in (10):

$$zT<\frac{B\pi^4}{9\eta}.\tag{12}$$

For $\eta<0$, use $N<(2-\eta)e^\eta$ and $\ln(1+z)\ge z/(1+z)$ with $z=e^\eta$:

$$zT<B(2-\eta)^2e^\eta(1+e^\eta).\tag{13}$$

The right side of (13) increases with $\eta$ for $\eta<0$, because the derivative of $(2-\eta)^2e^\eta$ is $-\eta(2-\eta)e^\eta>0$ and $1+e^\eta$ also increases. It tends to zero for $\eta\to-\infty$.

Thus $zT$ is continuous and positive and vanishes at both ends. It has a largest value

$$\boxed{(zT)_{\max}=\max_\eta\frac{s^2(\eta)}{l(\eta)+1/(BF_0(\eta))}=\Phi(B)}$$

The maximisation removes $\eta$, and $B$ is the one parameter left. This proves that the optimum depends on $B$ alone.

**Condition for the optimum.** Setting the logarithmic derivative of (9) to zero gives

$$2s'\left(l+\frac1{BF_0}\right)=s\left(l'-\frac{F_0'}{BF_0^2}\right).$$

Multiply by $F_0^2$ and collect the terms in $1/B$:

$$\frac{2s'F_0+sF_0'}{B}=F_0^2\,(s\,l'-2s'l).\tag{14}$$

The derivatives follow from (7) and (8):

$$s'=1-\frac{2F_1F_0'}{F_0^2},\qquad l'=-\frac{2F_1}{F_0}-\frac{3F_2F_0'}{F_0^2}+\frac{8F_1^2F_0'}{F_0^3}.$$

**A larger $B$ gives a larger optimum.** Let $c>1$, and let $\eta_1$ be an optimum for $B$. At fixed $\eta$, (9) increases with $B$ because $s>0$. Hence

$$\Phi(cB)\ge zT(\eta_1;cB)>zT(\eta_1;B)=\Phi(B).$$

**The gain is less than proportional.** At any $\eta$,

$$zT(\eta;cB)=\frac{c\,s^2}{c\,l+1/(BF_0)}<c\,zT(\eta;B)\le c\,\Phi(B).$$

Taking $\eta$ at the optimum for $cB$ gives $\Phi(cB)<c\,\Phi(B)$.

**Power factor.** The power factor is $S^2\sigma=(k/e)^2\sigma_{E0}N^2/F_0$. The $\eta$ that maximises it is a pure number, independent of $B$.

## 8. Illustration: a model p-type silicon–germanium alloy at 1000 K

The alloy is represented by the single band of Section 1. Its parameters are assumed: $m^*/m_e=$ 1.2, $\mu_0=$ 50 cm² V⁻¹ s⁻¹ and $\kappa_L=$ 3 W m⁻¹ K⁻¹. All results below belong to this model.

**Step 1: weighted mobility.** Equation (3) gives $\mu_w=$ 65.7 cm² V⁻¹ s⁻¹ and $\sigma_{E0}=$ 1.21 × 10⁵ S m⁻¹.

**Step 2: quality factor.** Equation (9) gives $B=$ 0.299.

**Step 3: optimum doping.** Maximising (9) over $-8\le\eta\le8$ gives $\eta=$ −0.411. For $\eta>8$, (12) bounds $zT$ by 0.405; for $\eta<-8$, (13) bounds it by 0.0100. Both bounds lie below the value found in Step 4, so the maximum in the interval is the maximum over all $\eta$. Equation (4) turns this $\eta$ into $p=$ 1.10 × 10²⁰ cm⁻³.

**Step 4: coefficients at the optimum.**

| Quantity | Value |
|---|---|
| $F_0$ | 0.508 |
| $s$ | 2.68 |
| $l$ | 2.13 |
| $\sigma$ | 6.15 × 10⁴ S m⁻¹ |
| $S$ | 0.231 mV K⁻¹ |
| $\kappa_e$ | 0.971 W m⁻¹ K⁻¹ |
| drift mobility $\mu$ from (5) | 35.0 cm² V⁻¹ s⁻¹ |
| $(zT)_{\max}$ | 0.826 |

The power factor has its maximum at $\eta=$ 0.668. The optimum of $zT$ lies at a lower $\eta$, and so at a lower hole concentration.

**Step 5: effect of $B$.** Halving $\kappa_L$ at unchanged $\mu_w$ doubles $B$. The optimum then moves to $\eta=$ −0.793, with $(zT)_{\max}=$ 1.36. This is larger than before by a factor of 1.65, which is less than 2 as derived. Doubling $\mu_w$ at unchanged $\kappa_L$ gives the same $B$ and therefore the same $(zT)_{\max}$.